# Kinematic threshold of electron-electron-hole Auger recombination in parabolic bands, part 2

In electron-electron-hole Auger recombination, one conduction electron fills an empty valence state and a second takes up the released energy. The initial electrons have wavevectors $\mathbf k_1,\mathbf k_2$ and the hole has $\mathbf k_h=-\mathbf k_v$, where $\mathbf k_v$ is the valence state filled. The final electron has $\mathbf K=\mathbf k_1+\mathbf k_2+\mathbf k_h$. The basic model has isotropic parabolic bands with extrema at the same point, gap $E_g$, and electron and hole masses $m_c$ and $m_h$, in units of the free-electron mass $m_0$. Electron energies are counted upward from the conduction-band edge, hole energies downward from the valence-band edge. Energies are in eV or meV, wavevectors in nm$^{-1}$.

With $M=2m_c+m_h$, the initial kinetic energy is $T=\hbar^2K^2/2M+\varepsilon$, where $\varepsilon\ge0$ belongs to relative motion. Energy conservation, $E_g+T=\hbar^2K^2/2m_c$, defines the energy shell. On it $T=T_{\min}+(1+r)\varepsilon$, with $r=m_c/(m_c+m_h)$, and

$$
\boxed{\,T\ge T_{\min}=\frac{m_c}{m_c+m_h}\,E_g\,}
\tag{10}
$$

At threshold $\varepsilon=0$ and

$$
\mathbf k_1=\mathbf k_2=\frac{m_c}{M}\mathbf K,\qquad
\mathbf k_h=\frac{m_h}{M}\mathbf K .
\tag{12}
$$

The lattice temperature is $T_L$, and $\beta=1/k_BT_L$. For electron and hole densities $n$ and $p$, nondegenerate carriers, an empty final state and a constant squared matrix element, the rate is proportional to $n^2p\,D$. Here $D$ is the thermal average of the energy delta function, the density of thermal triples on the shell:

$$
D=\frac{r\beta^{9/2}}{\sqrt\pi}\,e^{-\beta T_{\min}}
\int_0^\infty\varepsilon^2\sqrt{r(E_g+\varepsilon)}\;e^{-\beta(1+r)\varepsilon}\,d\varepsilon .
\tag{18}
$$

For $k_BT_L\ll E_g$, to leading order,

$$
D\simeq\frac{2r}{\sqrt\pi(1+r)^3}\,\sqrt{T_{\min}}\;\beta^{3/2}e^{-\beta T_{\min}} .
\tag{19}
$$

The example, roughly InGaAs on InP, has $E_g=0.75$ eV, $m_c=0.04\,m_0$, $m_h=0.45\,m_0$, $r=0.0816$ and $T_{\min}=61.2$ meV. At 300 K, $k_BT_L=25.85$ meV and Eq. (18) gives $D=0.425$ eV$^{-1}$. A sample of random thermal triples, counting those within half a $k_BT_L$ of energy conservation, gave 0.426 eV$^{-1}$.

### The apparent activation energy

It is tempting to read the threshold from the slope of $\ln D$ against $\beta$. Write Eq. (18) as $\beta^{9/2}$ times an integral whose only dependence on $\beta$ is the factor $e^{-\beta T}$, with $T=T_{\min}+(1+r)\varepsilon$. Differentiating the integral brings down $-T$, so at fixed gap

$$
E_{\rm app}\equiv-\frac{d\ln D}{d\beta}=\langle T\rangle_{\rm shell}-\frac92k_BT_L ,
\tag{20}
$$

where the mean is taken over energy-conserving triples with their thermal weight. The subtracted term is the mean kinetic energy of three unrestricted carriers. The apparent activation energy is thus the extra energy of the triples that can recombine. From Eq. (19),

$$
E_{\rm app}\simeq T_{\min}-\frac32k_BT_L .
\tag{21}
$$

In the example this is $61.2-38.8=22.4$ meV. The full integral gives 23.6 meV, and the sampled mean in Eq. (20) gives 23.5 meV. With parabolic bands and a constant matrix element, the slope is therefore less than half the threshold, although no triple below the threshold contributes. A fit of a pure exponential over a narrow temperature range would not return $T_{\min}$.

### The matrix element near threshold

The constant matrix element is itself an approximation, and it fails at the threshold configuration. The direct Coulomb amplitude contains the overlap of the lattice-periodic part of the first electron's state with that of the valence state it fills. The exchange amplitude contains the same overlap for the second electron.

Consider a model with one $s$-like conduction state and three $p$-like valence states, without spin-orbit coupling. Let the $s$ state couple with strength $Pk$ to the $p$ state oriented along $\mathbf k$. The conduction state at $\mathbf k_1$ then contains a $p$ component along $\mathbf k_1$, with some weight $b^2$. The two heavy-hole states at $\mathbf k_v$ are $p$ states perpendicular to $\mathbf k_v$. Projecting the first onto the second, and summing over both heavy-hole states, gives

$$
S=b^2\sin^2\theta ,
\tag{22}
$$

where $\theta$ is the angle between $\mathbf k_1$ and $\mathbf k_v$. For small $k_1$, first-order perturbation theory gives the admixture as coupling over gap, $b^2\simeq P^2k_1^2/E_g^2$.

The coupling is related to the electron mass. Second-order perturbation theory gives the conduction energy above its edge as $\hbar^2k^2/2m_0+P^2k^2/E_g$. Equating this to $\hbar^2k^2/2m_c$ yields

$$
\frac{P^2k^2}{E_g}=(1-\mu)\frac{\hbar^2k^2}{2m_c},\qquad \mu=\frac{m_c}{m_0}.
\tag{23}
$$

At threshold each electron has 4.62 meV, so $b^2\simeq0.96\times4.62/750=0.0059$. Diagonalising the four-state model at these wavevectors gives 0.0058 for perpendicular directions. For antiparallel directions, which Eq. (12) requires, the squared overlap was below $10^{-20}$, zero to numerical precision. At an angle of 0.7 rad the squared overlap, divided by its value for perpendicular directions, equalled $\sin^2\theta$ to within $10^{-8}$.

The zero survives spin-orbit coupling in an isotropic model. For states with wavevectors on one line, the angular momentum along that line is conserved. Conduction states have components $\pm\tfrac12$ and heavy-hole states $\pm\tfrac32$, so they are orthogonal.

The threshold thus remains the kinematic limit, but in an isotropic model the rate for heavy holes vanishes there. In a warped valence band the heavy-hole states in a general direction also contain a small part with components $\pm\tfrac12$, so the overlap is small but not exactly zero. Close to the threshold, $S$ is quadratic in the part of $\mathbf k_1$ perpendicular to $\mathbf k_v$, and this part arises from relative motion. The squared matrix element then starts in proportion to $\varepsilon$, and the factor $\varepsilon^2$ in Eq. (18) becomes $\varepsilon^3$. The values of $D$ and $E_{\rm app}$ above do not include this effect. For the slope it matters: the extra power of $\varepsilon$ gives the integral one more factor $1/\beta$, so to leading order Eq. (21) becomes $T_{\min}-\tfrac12k_BT_L$, or about 48 meV in the example instead of 22 meV. Thermal electrons are not slow enough for this leading order to be accurate: with the unexpanded two-band $b^2$ in Eq. (22) the slope is about 45 meV, and with the Coulomb factor $1/|\mathbf k_1-\mathbf k_v|^4$ as well it is about 42 meV.

### Nonparabolicity of the conduction band

The coupling that makes the electron light also bends its band. In the two-band model the conduction energy above its edge is

$$
E=\frac{\hbar^2k^2}{2m_0}+\frac{E_g}{2}\left(\sqrt{1+4y}-1\right),\qquad y=\frac{P^2k^2}{E_g^2}.
$$

Let $\gamma=\hbar^2k^2/2m_c$. The first term is $\mu\gamma$, and Eq. (23) gives $y=(1-\mu)\gamma/E_g$. Expanding the root, the second term is $E_g(y-y^2+\dots)$, so $E=\gamma-(1-\mu)^2\gamma^2/E_g+\dots$. The usual nonparabolic form

$$
E(1+\alpha E)=\gamma=\frac{\hbar^2k^2}{2m_c}
\tag{24}
$$

has the expansion $E=\gamma-\alpha\gamma^2+\dots$. The two agree to this order for

$$
\alpha=\frac{(1-\mu)^2}{E_g},
\tag{25}
$$

which is $0.9216/0.75=1.23$ eV$^{-1}$ in the example.

At a given energy the electron now has a larger wavevector than in the parabolic band, and the initial carriers must supply it. The cheapest triple is still collinear with $\mathbf k_1=\mathbf k_2$. To see this, solve Eq. (24) for $E$: it contains $\sqrt{1+4\alpha\gamma}$, the length of a vector whose components are 1 and a multiple of $\mathbf k$. It is therefore a convex function of $\mathbf k$. Replacing both electron wavevectors by their mean, and then dropping all components perpendicular to $\mathbf K$, keeps $\mathbf K$ and cannot raise $T$. If $T$ falls, the final electron has energy to spare. Shrinking all wavevectors by a common factor then restores the balance at a still lower $T$.

The initial electrons are slow, so a good estimate treats them as parabolic and applies Eq. (24) to the final electron. With $T=\hbar^2K^2/2M$,

$$
T=\frac{m_c}{M}\,(E_g+T)\,[1+\alpha(E_g+T)] .
\tag{26}
$$

For $\alpha=0$ this returns $T_{\min}$. In the example the smaller root is about 0.141 eV: the final energy is then 0.891 eV, the bracket is 2.09, and $0.0755\times0.891\times2.09=0.141$ eV. Numerical minimisation with Eq. (24) applied to all the electrons gives 140 meV, and with $\alpha=0$ it reproduced the parabolic threshold to one part in $10^7$.

The threshold is thus 2.3 times the parabolic value, and the factor $e^{-\beta T_{\min}}$ at 300 K is multiplied by 0.047. This is the change of the exponential alone. The prefactor changes too, so 0.047 should not be read as the factor by which $D$ or the recombination rate falls. With Eq. (24) for all electrons and a constant matrix element, $D$ falls to about 0.073 eV$^{-1}$, a factor of 0.17, and the apparent activation energy is about 103 meV. Equation (25) comes from an expansion at small $k$, while the final electron lies beyond its strict range. At the same $K$ the unexpanded two-band expression gives about 0.92 eV instead of 0.89 eV, so 140 meV is itself an estimate; minimising with the unexpanded expression gives about 133 meV.

### Filling of the bands

Conservation laws do not depend on occupation, so degeneracy leaves $T_{\min}$ unchanged. It does change the thermal weight. At $n=p=10^{18}$ cm$^{-3}$ and 300 K, the effective densities of states are $N_c=2.0\times10^{17}$ and $N_v=7.6\times10^{18}$ cm$^{-3}$. The electrons are strongly degenerate, with a Fermi level 84 meV above the edge of the parabolic band (about 72 meV with Eq. (24)), and the holes are close to nondegenerate.

For an electron of energy $e$, let $\eta$ be its Fermi level above the edge divided by $k_BT_L$. The Fermi occupation divided by the Boltzmann occupation $(n/N_c)e^{-\beta e}$ at the same density is

$$
w(e)=\frac{N_c}{n}\,\frac{e^{\beta e}}{e^{\beta e-\eta}+1}
=\frac{N_c/n}{e^{-\beta e}+e^{-\eta}} .
\tag{27}
$$

Here $\eta=84.3/25.85=3.26$. The ratio is 0.19 at the band edge, passes through one near 47 meV and tends to 5.2 at high energy. Boltzmann statistics overcount slow electrons and undercount fast ones.

Averaged over the energy shell, with the corresponding factor for the hole, these errors nearly cancel. The ratio of $D$ with Fermi filling to $D$ with Boltzmann filling came out as 1.02 from triples constructed on the shell and 1.01 from the thermal sample. They differ by about 1%, which is within the tolerance of the test: five times the estimated sampling noise plus 1%. The near-cancellation belongs to this density, these masses, parabolic bands and a constant matrix element; Eq. (27) gives no reason to expect it elsewhere. It is already lost when the heavy-hole overlap is included. That overlap favours fast electrons, which Boltzmann statistics undercount, and weighting the triples with it raises the ratio to between 1.7 and 1.9, depending on whether the overlap is expanded in $k_1$ and whether the Coulomb factor is included. With Eq. (24) and a constant matrix element the ratio is about 1.16.

### Smaller corrections and the real device

The remaining corrections are sized in the parabolic model. A hole mass of $0.35\,m_0$ gives $T_{\min}=77$ meV and $0.60\,m_0$ gives 47 meV. This indicates the effect of a heavy-hole mass that varies with direction, without solving for a warped band. With Eq. (24) for the electrons the spread is wider: the same two masses give about 187 and 103 meV. This range does not span the real anisotropy: typical Luttinger parameters for InGaAs give a heavy-hole mass near $0.75\,m_0$ along [111], for which the threshold is about 38 meV with parabolic electrons and about 81 meV with Eq. (24). In a warped band the heaviest direction sets the kinematic limit. A light hole of $0.05\,m_0$ would need 333 meV, but this figure is formal: with Eq. (24) for the electrons and the same parabolic light hole, no triple satisfies both conservation laws. Narrowing the gap by 30 meV at high carrier density lowers the threshold by $0.0816\times30=2.4$ meV if the masses stay fixed. If the electron mass follows the gap through Eq. (23) at constant $P$, the reduction is about 4.5 meV.

At 358 K, a rough gap slope of $-0.35$ meV/K reduces the gap to 0.730 eV and, with the masses kept fixed, the threshold to 59.6 meV. $D$ rises by a factor of 1.18. The exponential alone would rise by a factor of about 1.55, but the factor $\beta^{3/2}$ in Eq. (19) falls to 0.77 of its value at 300 K. This weak dependence belongs to the parabolic band; with Eq. (24) for the electrons $D$ rises by a factor of about 2.2.

Scattering of the final electron relaxes strict energy conservation. A rough lifetime of 100 fs gives a width of 6.6 meV. Replacing the delta function by a Lorentzian of that full width changes $D$ by less than 1% for parabolic bands; the sampled ratio of 1.01 is mostly noise. With Eq. (24), where fewer triples reach the shell, the same Lorentzian raises $D$ by about 7%, and a lifetime of 10 fs raises it by roughly 60%. These figures rest on the slowly falling Lorentzian tails and are only indicative. This is not a phonon-assisted rate. When a phonon supplies the missing wavevector, momentum conservation no longer ties the final electron to the initial carriers, and the threshold in Eq. (10) does not apply.

For InGaAs on InP the chosen gap and masses are ordinary rough values, and carrier densities near $10^{18}$ cm$^{-3}$ are in the range of laser operation. Among the shifts of the heavy-hole threshold sized here, the largest comes from the nonparabolic conduction band, which moves it from 61 to about 140 meV for the averaged hole mass of $0.45\,m_0$; along the direction of heaviest hole mass the threshold is considerably lower. Equation (10) therefore gives the correct dependence on mass and gap within its model, but for this material it should not be used as a quantitative activation energy. Quantum wells need a separate treatment, because confinement removes momentum conservation along the growth direction. The inputs and the main computed values are collected in the numerical output.

## Values computed for the example and the checks

```
INPUTS (rough, regime of InGaAs on InP)
gap E_g = 0.75 eV
electron mass m_c = 0.04 m0
hole mass m_h = 0.45 m0
temperature = 300 K, k_B T = 25.85 meV
THRESHOLD
mass ratio r = m_c/(m_c+m_h) = 0.08163
T_min, formula = 61.224 meV
T_min, eigenvalue = 61.224 meV
kinetic energy of each electron = 4.621 meV
kinetic energy of the hole = 51.983 meV
final electron energy = 0.8112 eV
final wavevector K = 0.9229 nm^-1
each electron wavevector = 0.0697 nm^-1
hole wavevector = 0.7836 nm^-1
hole-hole-electron threshold = 688.78 meV
THERMAL WEIGHT (nondegenerate, constant matrix element)
T_min / k_B T = 2.368
exp(-T_min / k_B T) = 0.0936
D, integral = 0.4246 1/eV
D, direct sampling = 0.4257 1/eV
apparent activation energy = 23.56 meV
sampled <T> - 4.5 k_B T = 23.49 meV
OVERLAP at threshold wavevectors (k.p model)
squared overlap below 1e-20, collinear: True
squared overlap, right angle = 0.00581
NEGLECTED EFFECTS
nonparabolicity alpha = 1.229 1/eV
T_min, nonparabolic = 140.46 meV
nonparabolic / parabolic T_min = 2.294
Boltzmann factor changes by x 0.0467
carrier density n = p = 1.0e+18 cm^-3
conduction density of states N_c = 2.008e+17 cm^-3
valence density of states N_v = 7.575e+18 cm^-3
electron Fermi level above edge = 84.3 meV
D, Fermi / Boltzmann filling = 1.019
same ratio, window sampling = 1.007
T_min at m_h = 0.35 m0: 76.92 meV
T_min at m_h = 0.60 m0: 46.88 meV
T_min, light hole 0.05 m0: 333.3 meV
gap slope = -0.35 meV/K, gap at 358 K = 0.7297 eV
T_min at 358 K = 59.57 meV
D at 358 K / D at 300 K = 1.183
gap narrowing 30 meV lowers T_min by 2.45 meV
final-state lifetime = 100 fs, width = 6.58 meV
D, broadened / sharp = 1.01
lattice constant = 0.587 nm
K / (2 pi / lattice constant) = 0.0862
```
